# Odd powers of $r$ in a Dirac spinor inside the nucleus

**At the radial equations.** Formulas are in Hartree atomic units, with $c$ the speed of light; numerical values are converted to femtometres and electronvolts. An electron moves in a local central potential energy $V(r)$, and $E$ is its energy without the rest energy. The spinor has the upper part $P\,\Omega_{\kappa m}/r$ and the lower part $iQ\,\Omega_{-\kappa m}/r$, with the spin-angular functions phased so that $\boldsymbol\sigma\cdot\hat{\mathbf r}\,\Omega_{\kappa m}=-\Omega_{-\kappa m}$. If $l$ is the orbital quantum number of the large component, $\kappa=-(l+1)$ for $j=l+\tfrac12$ and $\kappa=l$ for $j=l-\tfrac12$. With $A=E-V$ and $B=2c^2+E-V$, the Dirac equation reads

$$P'=-\frac{\kappa}{r}P+\frac{B}{c}Q,\qquad Q'=\frac{\kappa}{r}Q-\frac{A}{c}P. \tag{1}$$

**At the statement of the result.** Let $V=V_0+V_2r^2+V_4r^4+\dots$ and $\varepsilon=E-V_0>0$. The solutions regular at the origin begin as

$$\kappa=-(l+1):\qquad P\simeq p\,r^{l+1},\qquad Q\simeq-\frac{p\,\varepsilon}{c(2l+3)}\,r^{l+2},$$

$$\kappa=l:\qquad Q\simeq q\,r^{l},\qquad P\simeq\frac{q\,(2c^2+\varepsilon)}{c(2l+1)}\,r^{l+1}, \tag{2}$$

where $p$ and $q$ are normalisation constants, and each series advances in steps of $r^2$. The assumption examined here is that $V$ contains no odd power of $r$. Spherical symmetry does not supply it, since $r^3=(x^2+y^2+z^2)^{3/2}$ is as spherical as $r^2$. From here on, $V=\sum_jV_jr^j$ is any power series that converges near the origin.

**At "insert a power series".** Both signs of $\kappa$ can be treated together. Put $k=|\kappa|$ and define $X,Y,S,T$ as follows.

| Case | $r^kX$ | $r^{k+1}Y$ | $S$ | $T$ |
|---|---|---|---|---|
| $\kappa=-k$ | $P$ | $Q$ | $B/c$ | $-A/c$ |
| $\kappa=+k$ | $Q$ | $P$ | $-A/c$ | $B/c$ |

In either case (1) becomes

$$X'=rSY,\qquad rY'+(2k+1)Y=TX.$$

Let a subscript $n$ denote the coefficient of $r^n$. Comparing powers gives

$$nX_n=\sum_{j=0}^{n-2}S_jY_{n-2-j},\qquad (n+2k+1)Y_n=\sum_{j=0}^{n}T_jX_{n-j}. \tag{3}$$

The coefficient $X_0$ is free and equals $p$ or $q$. For $n=0$ the second relation gives $Y_0=T_0X_0/(2k+1)$, which is (2). The leading terms therefore hold whether or not $V$ has odd powers. For $n=1$ the first sum is empty, so $X_1=0$, again without the assumption.

**At "in steps of $r^2$".** The assumption enters here. If all odd $V_j$ vanish, so do all odd $S_j$ and $T_j$. The first relation in (3) then builds an odd-index $X_n$ from lower odd-index coefficients of $Y$, and the second builds an odd-index $Y_n$ from odd-index coefficients of $X$. This chain starts from $X_1=0$, and by induction all its members vanish. An odd $V_j$ couples the chain to $X_0$ and $Y_0$ and so gives it a source.

**At the form of the potential.** Take $V$ to be a constant $U$, which stands for the other electrons, plus the Coulomb energy in a non-negative nuclear charge density $\rho(r)$ of total charge $Z$:

$$V(r)=U-\frac{4\pi}{r}\int_0^r\rho(s)\,s^2\,ds-4\pi\int_r^\infty\rho(s)\,s\,ds. \tag{4}$$

This obeys $\nabla^2V=4\pi\rho$. With $\rho=\sum_n\rho_nr^n$ and $\nabla^2r^{n+2}=(n+2)(n+3)r^n$,

$$V_{n+2}=\frac{4\pi\rho_n}{(n+2)(n+3)},\qquad V_2=\frac{2\pi}{3}\rho_0,\qquad V_3=\frac{\pi}{3}\rho_1. \tag{5}$$

A term $V_1r$ would require a density that diverges as $V_1/(2\pi r)$, so a finite central density gives $V_1=0$. The assumption on $V$ is thus the assumption that $\rho$ is even in $r$. The lowest-order way to violate it is a central slope $\rho_1\neq0$, which produces a cubic term in $V$.

**At the first correction.** Keep $V_1=0$ and admit $V_3\ne0$. From (3), $Y_1=T_1X_0/(2k+2)=0$, and then $X_3=(S_0Y_1+S_1Y_0)/3=0$. The $r^2$ terms are unchanged:

$$X_2=\frac{S_0Y_0}{2},\qquad Y_2=\frac{T_0X_2+T_2X_0}{2k+3}.$$

The first odd coefficients that survive are

$$Y_3=\frac{T_3X_0}{2k+4},\qquad X_5=\frac{S_0Y_3+S_3Y_0}{5}.$$

The two terms of $X_5$ are of the same order: one carries the correction of $Y$ back into $X$, and the other is the direct action of $V_3$ on $Y_0$. For $\kappa=-(l+1)$, where $T_3=-S_3=V_3/c$,

$$\frac{Y_3}{Y_0}=-\frac{2l+3}{2l+6}\,\frac{V_3}{\varepsilon},\qquad \frac{X_5}{X_0}=\frac{V_3}{5c^2}\left[\frac{2c^2+\varepsilon}{2l+6}+\frac{\varepsilon}{2l+3}\right]. \tag{6}$$

For $\kappa=l$, where $S_3=-T_3=V_3/c$,

$$\frac{Y_3}{Y_0}=-\frac{2l+1}{2l+4}\,\frac{V_3}{2c^2+\varepsilon},\qquad \frac{X_5}{X_0}=\frac{V_3}{5c^2}\left[\frac{\varepsilon}{2l+4}+\frac{2c^2+\varepsilon}{2l+1}\right].$$

No expansion in $V_3$ was made to obtain these coefficients. The relative correction of order $r^3$ falls on the small component for negative $\kappa$ and on the large component for positive $\kappa$. The other component is corrected at relative order $r^5$.

**At "so there is no cusp".** Define a cusp as a non-zero slope at the origin of $X$ or $Y$, the functions that remain when the leading powers are removed. Both $X_1$ and $Y_1$ vanish for a finite central density. The absence of a cusp therefore survives when the steps of $r^2$ are lost.

The odd terms show up in higher derivatives. A p$_{3/2}$ spinor has $l=1$ and $\kappa=-2$, and its two parts are $X\,r\Omega_{-2,m}$ and $iY\,r^2\Omega_{2,m}$. The factors $r\Omega_{-2,m}$ and $r^2\Omega_{2,m}$ are homogeneous polynomials in $x,y,z$ of degrees 1 and 2, and even powers of $r$ are polynomials too. The $Y_3$ term is homogeneous of degree 5 but is no polynomial. Its derivatives through fourth order are continuous at the origin. Its fifth derivatives are homogeneous of degree zero and cannot all be continuous there, for they would then be constants and the term a polynomial. By the same argument, the $X_5$ term makes the upper part lose continuity at the sixth derivative.

**At the choice of nuclear model.** The Fermi density

$$\rho(r)=\frac{\rho_{\mathrm F}}{1+e^{(r-R)/a}}=\frac{\rho_{\mathrm F}}{1+w\,e^{r/a}},\qquad w=e^{-R/a},$$

has the half-density radius $R$ and the diffuseness $a$, and $\rho_{\mathrm F}$ is fixed by $4\pi\int_0^\infty\rho\,r^2dr=Z$. Expansion about the origin gives

$$\rho_0=\frac{\rho_{\mathrm F}}{1+w},\qquad \rho_1=-\frac{\rho_{\mathrm F}\,w}{a(1+w)^2},\qquad \frac{\rho_3}{\rho_1}=\frac{1-4w+w^2}{6a^2(1+w)^2}.$$

This density violates the assumption for every $a>0$. By (5),

$$V_3=-\frac{\pi\rho_{\mathrm F}\,w}{3a(1+w)^2},\qquad \frac{V_5}{V_3}=\frac{1-4w+w^2}{15a^2(1+w)^2}. \tag{7}$$

The poles of $\rho$ nearest the origin lie at $r=R\pm i\pi a$. By the theorem on linear differential equations at a regular singular point, the series for $X$ and $Y$ converge in the disc in which $V$ is analytic, and this disc includes the whole interval $0\le r\le R$.

**At the size for Bi 6p$_{3/2}$.** The nuclear charge is $Z=$ 83. Four parameters are assumed: $R=$ 6.7 fm, $a=$ 0.5 fm, a binding energy $-E=$ 8 eV and a screening constant $U=$ 16 keV. The numbers that follow belong to this model. The principal quantum number enters the ratios of coefficients through $E$ alone.

The normalisation gives $\rho_{\mathrm F}=$ 0.0624 fm$^{-3}$, and $w=$ 1.52 × 10⁻⁶. Equation (4) at $r=0$ gives $\varepsilon=$ 25.8 MeV, to be compared with $2c^2=$ 1.02 MeV. Equations (5) and (7) give $V_2=$ 0.188 MeV fm$^{-2}$ and $V_3=$ −0.285 eV fm$^{-3}$. For $l=1$ the $r^2$ coefficients and the corrections (6) are

$$\frac{X_2}{X_0}=-\frac{\varepsilon(2c^2+\varepsilon)}{10c^2},\qquad \frac{Y_2}{Y_0}=\frac57\left(\frac{X_2}{X_0}-\frac{V_2}{\varepsilon}\right),$$

$$\frac{X_5}{X_0}=\frac{V_3}{5c^2}\left[\frac{2c^2+\varepsilon}{8}+\frac{\varepsilon}{5}\right],\qquad \frac{Y_3}{Y_0}=-\frac{5V_3}{8\varepsilon}.$$

The next odd coefficients follow from (3):

$$10\,Y_5=T_0X_5+T_3X_2+T_5X_0,\qquad 7X_7=S_0Y_5+S_2Y_3+S_3Y_2+S_5Y_0.$$

At $r=a$ the terms have these values.

| Component | $r^2$ term relative to leading term | First odd term relative to leading term | Second odd term relative to first |
|---|---|---|---|
| $P=r^2X$ | −4.45 × 10⁻⁴ | −3.90 × 10⁻¹³ | 0.0425 |
| $Q=r^3Y$ | −0.00162 | 8.64 × 10⁻¹⁰ | 0.0528 |

Since $V_3<0$, the first odd term raises $|Q|$ and lowers $|P|$. In each component it is less than a millionth of the $r^2$ term at this radius.

Setting both $E$ and $U$ to zero would lower $Y_3/Y_0$ by 0.062 percent. The diffuseness, in contrast, enters through the exponential $w$: an assumed $a=$ 0.6 fm at the same $R$ and $Z$ multiplies $V_3$ by 7.6.

**At the reach of the first odd term.** The ratio $Y_5r^2/Y_3$ grows as $r^2$ and is 9.47 at $r=R$. The cubic term therefore does not measure the correction near the nuclear surface. To cover the whole interval, separate from $\rho$ an even density that has the same surface:

$$\rho=\rho_{\mathrm S}+\delta\rho,\qquad \rho_{\mathrm S}=\frac{\rho_{\mathrm F}\sinh(R/a)}{\cosh(R/a)+\cosh(r/a)},\qquad \delta\rho=\frac{\rho_{\mathrm F}}{1+e^{(r+R)/a}}.$$

The part $\rho_{\mathrm S}$ satisfies the assumption, so $\delta\rho$ holds every odd power of $r$, together with some even ones. It obeys $0<\delta\rho<\rho_{\mathrm F}we^{-r/a}$. Its charge $\delta Z$ is thus below $8\pi\rho_{\mathrm F}a^3w=$ 2.97 × 10⁻⁷. Its potential energy $\delta V$ is negative and, by Gauss's law, largest in magnitude at the origin:

$$|\delta V(r)|\le4\pi\int_0^\infty\delta\rho\,s\,ds<4\pi\rho_{\mathrm F}a^2w\equiv D.$$

In the model, $D=$ 0.428 eV.

**At the effect of $\delta\rho$.** The ratio $Q/P$ is independent of normalisation and fixes the regular solution up to a factor at each radius. Let $\bar P,\bar Q$ be the regular solution in the even potential $V-\delta V$ at the same $E$. From (1),

$$(\bar PQ-\bar QP)'=\frac{\delta V}{c}(\bar PP+\bar QQ),\qquad (PQ)'=-\frac{AP^2-BQ^2}{c}.$$

Both differentiated quantities vanish at the origin. The first, divided by $\bar PP$, is $Q/P-\bar Q/\bar P$; the second, divided by $P^2$, is $Q/P$. Integrate both equations and take the quotient. To first order in $\delta V$ the bars may be dropped in the integrand and the divisor, and the relative change of $Q/P$ is

$$\eta(r)=-\frac{\int_0^r\delta V\,(P^2+Q^2)\,ds}{\int_0^r(AP^2-BQ^2)\,ds}. \tag{8}$$

At the origin this tends to $-\delta V(0)/\varepsilon=$ 1.66 × 10⁻⁸, the effect of the shift of $V_0$ in (2).

A bound at larger radii needs a bound on $u=-Q/P$. For $\kappa=-2$, (1) gives

$$u'=-\frac{4u}{r}+\frac{A}{c}+\frac{B}{c}u^2,$$

and $u$ starts as $\varepsilon r/(5c)$. Because $V$ rises with $r$, on $0<r\le R$ the function $A$ lies between $\varepsilon$ and $\varepsilon_R=E-V(R)$, which by (4) is 17.6 MeV. At $u=0$ the slope $u'$ is positive, so $u$ cannot fall through zero. At $u=\tfrac13$ the slope is at most $-4/(3R)+(10\varepsilon+2c^2)/(9c)$, which is negative if

$$\frac{R\,(10\varepsilon+2c^2)}{12c}<1.$$

The left side is 0.733, so $0<u<\tfrac13$ throughout the interval. The integral in the numerator of (8) is then smaller in magnitude than $\tfrac{10}{9}D\int_0^rP^2ds$, and the denominator exceeds the positive quantity $[\varepsilon_R-(2c^2+\varepsilon)/9]\int_0^rP^2ds$. Hence

$$|\eta(r)|<\frac{10D}{9\varepsilon_R-\varepsilon-2c^2},\qquad 0<r\le R. \tag{9}$$

**At the total charge.** The comparison density $\rho_{\mathrm S}$ holds the charge $Z-\delta Z$. Rescaling it to hold $Z$ adds to $\delta V$ a positive term of at most $|V_0-U|\,\delta Z/(Z-\delta Z)$, which is below 0.0925 eV. This term is smaller than $D$ and opposite in sign to the original $\delta V$, so $|\delta V|<D$ still holds and (9) stands at equal nuclear charge.

For the model of Bi 6p$_{3/2}$, dropping the assumption thus adds a term in $r^6$ to $Q$ and a term in $r^7$ to $P$, and it creates no cusp. To first order in $\delta V$, the relative change of $Q/P$ between the even density $\rho_{\mathrm S}$ and the Fermi density is below 3.26 × 10⁻⁸ at every radius up to $R$.